# Why Carrier Hopping Favours Parallel Core Spins in Mixed-Valence Oxides

**Q:** When I oxidise a manganese oxide part of the way, some ions become Mn$^{4+}$ and the rest stay Mn$^{3+}$. The material conducts better and tends to become ferromagnetic. Why should moving charge care about the direction of the magnetic moments?

**A:** Because the moving electron carries a spin, and Hund coupling ties that spin to the moment of whichever ion it sits on. Take one carrier orbital per ion and treat the remaining electrons of ion $i$ as a fixed classical core spin along the unit vector $\mathbf n_i$. The Hamiltonian is

$$H=\sum_{ij,s}h_{ij}c^\dagger_{is}c_{js}-\frac{\Delta}{2}\sum_i \mathbf n_i\cdot\boldsymbol\sigma_i .$$

Here $\boldsymbol\sigma_i$ is the carrier's Pauli spin on ion $i$. Hopping $h_{ij}$ conserves spin, and $\Delta$ is the energy difference between carrier spin antiparallel and parallel to the core. On a single bond, $h_{12}=-t$.

If $\Delta$ far exceeds the band energies, and there is at most one carrier per ion, the carrier on ion $i$ has the spinor $\chi_i$ that points along $\mathbf n_i$. Substituting $c_{is}=\chi_{i,s}d_i$ gives

$$H_{\rm eff}=\sum_{ij}h_{ij}\langle\chi_i|\chi_j\rangle d_i^\dagger d_j ,$$

apart from the constant $-\Delta/2$ per carrier. The electron arrives with its old spin direction, and only the component along the new core is accepted.

**Q:** How large is that component when the cores differ by an angle $\theta$?

**A:** Use the projectors $P_i=|\chi_i\rangle\langle\chi_i|=(1+\mathbf n_i\cdot\boldsymbol\sigma)/2$. Since ${\rm Tr}\,\sigma_a=0$ and ${\rm Tr}\,\sigma_a\sigma_b=2\delta_{ab}$,

$$|\langle\chi_1|\chi_2\rangle|^2={\rm Tr}\,P_1P_2=\frac{1+\mathbf n_1\cdot\mathbf n_2}{2}=\cos^2\frac{\theta}{2}.$$

The hopping modulus is therefore $t\cos(\theta/2)$. The hopping contains the amplitude, of modulus $\cos(\theta/2)$, and not the probability $\cos^2(\theta/2)$.

The overlap also has a phase. On one bond it can be absorbed into $d_2$, but around a closed triangle it cannot:

$${\rm Tr}\,P_1P_2P_3=\tfrac14\left[1+\mathbf n_1\!\cdot\!\mathbf n_2+\mathbf n_2\!\cdot\!\mathbf n_3+\mathbf n_3\!\cdot\!\mathbf n_1+i\,\mathbf n_1\!\cdot(\mathbf n_2\times\mathbf n_3)\right].$$

For three nearby directions the bracket is $4+2i\,\delta\Omega$, where $\delta\Omega$ is the small solid angle they span, so the phase is $\delta\Omega/2$. A large triangle can be divided into small ones. Each inner edge is then crossed in both directions and its phase cancels. New points on an outer edge add no phase: for three directions on one great-circle arc shorter than a half circle, the triple product is zero and the bracket is positive. The loop phase is thus half the enclosed solid angle, up to multiples of $2\pi$.

**Q:** Real Hund splittings are a few eV, not infinite. Does the pair still prefer parallel cores?

**A:** With one carrier on the pair, yes, for any positive $\Delta$. Put the cores in a plane, at angles $\pm\theta/2$ to the $z$ axis. Write $h=\Delta/2$, $c=\cos(\theta/2)$, $s=\sin(\theta/2)$, and let $\tau$ be Pauli matrices acting on the two sites. Then

$$H=-t\tau_x-h\left(c\,\sigma_z+s\,\tau_z\sigma_x\right).$$

Square it. The individual squares give $t^2+h^2(c^2+s^2)=t^2+h^2$. The pair $\tau_x,\tau_z\sigma_x$ anticommutes, as does the pair $\sigma_z,\tau_z\sigma_x$, so their cross terms vanish. The commuting pair $\tau_x,\sigma_z$ leaves

$$H^2=t^2+h^2+2thc\,\tau_x\sigma_z .$$

The operator $\tau_x\sigma_z$ has eigenvalues $\pm1$, each twice. It commutes with $H$ when $thc\ne0$, and $H$ has zero trace in each of its two sectors, so both signs of the root occur:

$$E=\pm\sqrt{h^2+t^2\pm2htc}.$$

The value at $c=0$ follows by continuity. The lowest level, $-\sqrt{h^2+t^2+2htc}$, falls steadily as $c$ grows. To see the strong-coupling limit, write the radicand as $(h+tc)^2+t^2s^2$ and expand:

$$E_0\simeq-\frac{\Delta}{2}-t\cos\frac{\theta}{2}-\frac{t^2}{\Delta}\sin^2\frac{\theta}{2}.$$

The last term comes from brief visits to the wrong-spin level. It favours antiparallel cores, but for one carrier on a pair it does not win.

For numbers, take $t=0.2$ eV and $\Delta=3$ eV. At $\theta=90^\circ$ the infinite-gap energy, measured from $-\Delta/2$, is $-200\times0.7071=-141.4$ meV, while the full pair energy is $-147.5$ meV. At $180^\circ$ the first is zero and the second is $-13.3$ meV.

**Q:** How do I know that delocalisation is responsible, rather than the mere presence of a mixed-valence pair?

**A:** Make the two sites unequal by an energy $D$ and watch the preference shrink. For infinite $\Delta$ the matrix has diagonal elements $\pm D/2$ and off-diagonal elements $-tc$, so its lower level is $-\sqrt{D^2/4+t^2c^2}$. The gain of parallel over antiparallel cores is

$$\sqrt{\frac{D^2}{4}+t^2}-\frac{D}{2}.$$

It equals $t$ for $D=0$ and tends to $t^2/D$ for $D\gg t$. With $D=0.5$ eV the gain drops from 200 to 70 meV. The ions still have different valences, but the carrier is mostly trapped on one of them.

**Q:** A solid has many carriers and many loops. Could some clever spin pattern, with its phases, beat the ferromagnet?

**A:** Not in carrier energy, if $\Delta$ is infinite and the carriers interact only by exclusion. Let $G_{ij}=\langle\chi_i|\chi_j\rangle$ and let $\rho_{ji}=\langle d_i^\dagger d_j\rangle$ be the carrier density matrix of any spin pattern. Its energy is

$$E=\sum_{ij}h_{ij}G_{ij}\rho_{ji}=\sum_{ij}h_{ij}\tilde\rho_{ji},\qquad \tilde\rho_{ji}=G_{ij}\rho_{ji}.$$

This is the energy that $\tilde\rho$ would have with parallel cores. It remains to show that $\tilde\rho$ is allowed there, meaning that its eigenvalues lie between 0 and 1.

First, $G$ has no negative eigenvalue, because $\sum v_i^*G_{ij}v_j=\|\sum_jv_j\chi_j\|^2\ge0$. The same holds for its transpose. Second, the element-by-element product of two such matrices $A$ and $B$ has none either. To see this, write $B$ as a sum of terms $b_ib_j^*$. Each contributes $\sum v_i^*A_{ij}b_ib_j^*v_j=\sum w_i^*A_{ij}w_j\ge0$, with $w_i=b_i^*v_i$.

Apply this to $\rho$, which gives $\tilde\rho\ge0$. Apply it also to $1-\rho$. Since $G_{ii}=1$, the unit matrix is unchanged by the product, and the result is $1-\tilde\rho\ge0$. The trace, which is the carrier number $N$, is unchanged too.

With occupations between 0 and 1 that add to $N$, no energy can lie below that of the $N$ lowest parallel-core levels filled. Hence

$$E_{\rm parallel}(N)\le E_{\rm any\ pattern}(N)$$

for every lattice, sign of hopping and filling. The inequality need not be strict. An empty band has no energy to gain, and a full one has $E=\sum_ih_{ii}$ for every pattern. Partial oxidation matters because it leaves the band partly filled.

**Q:** Yet some oxides with carriers are antiferromagnets. What does the gain have to overcome?

**A:** Superexchange between the cores, which I write as $A\cos\theta$ per bond with $A>0$. Consider a simple cubic lattice whose two sublattices are tilted by $\pm\theta/2$ in one plane. The spinors are $(\cos\frac{\theta}{4},\pm\sin\frac{\theta}{4})$, so every nearest-neighbour overlap is $\cos^2\frac{\theta}{4}-\sin^2\frac{\theta}{4}=c$, real and equal. The whole band shrinks by $c$.

Let a fraction $x$ of ions have lost their carrier, and let $K(x)$ be the kinetic energy gain per ion for parallel cores. There are three bonds per ion and $\cos\theta=2c^2-1$, so

$$E(c)=-Kc+3A(2c^2-1),\qquad \frac{dE}{dc}=-K+12Ac .$$

The minimum lies at $c=\min[1,K/(12A)]$. Within this family of states, full alignment needs $K\ge12A$. The kinetic gain is linear in $c$ and the superexchange cost is quadratic, so at infinite $\Delta$ any small $K$ starts to tilt the antiferromagnet.

Such a weakly canted state has a further problem. Inserting $c=K/(12A)$ gives $E=-K^2/(24A)-3A$. A few holes sit at the band edge, so $K\simeq6tx$ and $E\simeq-3t^2x^2/(2A)-3A$. This curves downward in $x$, and the system can lower its energy by separating into hole-poor and hole-rich regions. For the parameters below, splitting $x=0.02$ equally into regions with 0.01 and 0.03 gains about 1.2 meV per ion. Long-range Coulomb energy, which opposes separation, is left out.

**Q:** Put in numbers for an oxygen-rich manganite.

**A:** For LaMnO$_{3+\delta}$, charge balance gives a Mn$^{4+}$ fraction $x=2\delta$. I take $\delta=0.15$, so $x=0.30$, with $t=0.2$ eV, $\Delta=3$ eV and $A=3$ meV. Then $12A=36$ meV, while the cubic band gives $K=172.5$ meV per ion. The condition is met almost five times over. At infinite $\Delta$ the uniform canted state becomes fully aligned at $x\simeq0.035$, or $\delta\simeq0.018$. Without long-range Coulomb energy, separation into hole-poor and hole-rich regions still lowers the energy up to $x\simeq0.09$.

At $x=0.02$, $K=21.4$ meV, so $c=21.4/36=0.59$ and the angle between neighbours is $107^\circ$. The numerical output lists the other compositions.

**Q:** Is that low threshold believable once $\Delta$ is finite?

**A:** No. In the canted lattice each Bloch state obeys the pair equation with $-t$ replaced by the band energy $\varepsilon$. The lower branch is

$$E_-(\varepsilon)=-\sqrt{h^2+\varepsilon^2-2h\varepsilon c}.$$

Minimising over the angle in one-degree steps, without repulsion between carriers, gives $180^\circ$ at $x=0.05$, $101^\circ$ at $x=0.10$ and $0^\circ$ at $x=0.20$ and $0.30$. For uniform states of this two-sublattice family, alignment at $x=0.30$ survives, but the threshold moves from 0.035 to somewhere between 0.10 and 0.20. Other patterns can push it higher: at $x=0.20$, ferromagnetic layers stacked antiparallel lie about 4 meV per ion below full alignment. Separation also reaches further than at infinite $\Delta$, because wrong-spin visits favour the undoped antiferromagnet. Without long-range Coulomb energy, a mixture of that antiferromagnet and a ferromagnet with $x\simeq0.31$ has lower energy than the uniform ferromagnet at any smaller $x$, so $x=0.30$ lies right at the edge.

Even the canting at $x=0.02$ disappears, and the reason can be traced. A hole occupies the top of the lower branch. For $c\le6t/h=0.8$ this top lies at $\varepsilon=hc$, where $E_-=-h\sqrt{1-c^2}$. Tilting away from $c=0$ therefore gains about $hc^2/2=\Delta c^2/4$ per hole, which is quadratic, not linear. At $x=0.02$ this is $0.02\times750\,c^2=15c^2$ meV per ion, less than the superexchange cost $6Ac^2=18c^2$ meV.

The filled band adds to the cost. For each pair $\pm\varepsilon$ the sum of the two square roots shrinks as $c$ grows, which raises the energy. Expanding the roots for small $c$ and $|\varepsilon|\ll h$ gives a rise of $\varepsilon^2c^2/\Delta$ per state. The mean of $\varepsilon^2$ over the band is $6t^2$, so this estimate of the filled-band cost is $6t^2c^2/\Delta=80c^2$ meV per ion. The band reaches $|\varepsilon|=0.8h$, where the expansion is poor, and the full square roots give about $58c^2$ meV. This is still the larger of the two costs. The antiferromagnet is thus stable against small tilts of this two-sublattice kind. Other deformations are not covered by the argument: at $x=0.05$ a spiral along the cube diagonal, with about $150^\circ$ between neighbours, lies below it.

On-site repulsion $U$ weakens the wrong-spin visits. With two carriers on a pair, a hop makes a doubly occupied ion at cost $\Delta+U$, with amplitude $t\sin(\theta/2)$ and two possible directions. Second-order perturbation theory gives

$$\delta E=-\frac{2t^2}{\Delta+U}\sin^2\frac{\theta}{2}.$$

For antiparallel cores and $U=4$ eV the energy is $-11.4$ meV, against $-26.5$ meV without repulsion. Replacing $\Delta$ by $\Delta+U$ in the lattice puts the onset of full alignment, for uniform states of the same two-sublattice family, between $x=0.05$ and $0.10$; separation, again without long-range Coulomb energy, then lowers the energy up to $x\simeq0.19$. This is a rough device, since a hop onto an empty ion costs no $U$.

**Q:** Manganese cores have spin 3/2. Is a classical arrow good enough?

**A:** It is good near parallel alignment and poor near antiparallel. Let $S$ be the core spin, $\mathbf s$ the carrier spin and $S_T$ the total spin of the pair with its carrier. For given $S_T<2S+\frac12$ and given projection there are two states, because the cores can combine to $S_T\pm\frac12$.

In this two-state space $2\mathbf s\cdot\mathbf S_i$ has eigenvalues $S$ and $-(S+1)$. It can be written as $-\frac12+(S+\frac12)\,\mathbf a_i\cdot\boldsymbol\mu$, with unit vectors $\mathbf a_i$ and Pauli matrices $\boldsymbol\mu$. The sum over both cores has eigenvalues $S_T-\frac12$ and $-(S_T+\frac32)$, whose half-difference is $S_T+\frac12$. Hence $(S+\frac12)|\mathbf a_1+\mathbf a_2|=S_T+\frac12$.

If $\alpha$ is the angle between $\mathbf a_1$ and $\mathbf a_2$, then $|\mathbf a_1+\mathbf a_2|=2\cos(\alpha/2)$. The overlap of the two Hund-aligned states is $\cos(\alpha/2)$, so the hopping factor is

$$\frac{S_T+\frac12}{2S+1}.$$

For the largest $S_T$ all spins are parallel and the factor is 1, as the formula also gives. For $S=3/2$ the factors are 0.25, 0.50, 0.75 and 1. The lowest-spin pair keeps a hopping of 50 meV where the classical antiparallel pair has none.

**Q:** Does the preference survive at room temperature?

**A:** For the carriers themselves, easily. At 300 K, $x=0.30$ and infinite $\Delta$, their free energy is $-173$ meV per ion with parallel cores and $-16$ meV with antiparallel cores.

Disorder of the cores is the stronger opponent. In a 512-ion cluster, again at infinite $\Delta$, random core directions reduce the kinetic gain from 171 to 123 meV per ion, so ordering is worth about 47 meV. Parallel alignment costs $3A=9$ meV of superexchange relative to random spins, leaving 38 meV. The spin entropy term for $S=3/2$ is $kT\ln4=36$ meV; counting spin 2 on the 70 percent of ions that hold a carrier raises it to about 40 meV. At infinite $\Delta$ the two nearly balance at 300 K, and this estimate cannot say which side wins. At $\Delta=3$ eV and without repulsion, wrong-spin visits lower the energy of the disordered cores and cut the 47 meV to about 21 meV, so disorder wins this comparison. In neither case does comparing full order with full disorder give a Curie temperature.

**Q:** How far should I trust this for my samples?

**A:** Trust the mechanism more than the thresholds. The parameters are rough values for manganites, and $\delta=0.15$ is a high oxygen excess. In the real compound the excess is accommodated by missing metal ions, which interrupt hopping paths and can trap holes. Oxygen-rich LaMnO$_3$ does become ferromagnetic, but below room temperature.

The assumption most clearly broken is that of one orbital on a rigid lattice. With two $e_g$ orbitals, the same $t$ along each bond and no repulsion, $K$ at $x=0.30$ rises from 173 to 273 meV per ion. Lattice distortion acts the other way: the site difference of 0.5 eV used above cuts the pair gain by about 65 percent. Moving polarons are not treated.

The two-orbital $K$ is also largest at $x=0$ and falls as holes are added, so that band alone does not explain why oxidation helps. In the real undoped compound, repulsion and lattice distortion localise the electrons, and added holes let some of them move. The one-orbital model, whose band is full at $x=0$, imitates this starting point but does not derive it. It also starts from a different magnetic order: real LaMnO$_3$ has ferromagnetic layers stacked antiparallel, whereas the model's undoped state has all neighbours antiparallel, so the thresholds and separation ranges above belong to the model.

Within the one-orbital model, more oxidation therefore helps ferromagnetism under conditions: the added holes must be mobile, the band must stay partly filled with $K$ still rising, and the gain must exceed superexchange and the finite-$\Delta$ terms.

## Table of computed values

```
hopping t = 0.20 eV, Hund splitting = 3.0 eV
superexchange A = 3.0 meV per bond, U = 4.0 eV
Mn4+ fraction x = 0.30, excess oxygen = 0.150
PAIR, one carrier; energies from -gap/2, in meV
angle(deg)  cos(theta/2)  infinite gap  exact
    0       1.0000         -200.0      -200.0
   60       0.8660         -173.2      -176.2
   90       0.7071         -141.4      -147.5
  120       0.5000         -100.0      -109.3
  180       0.0000           -0.0       -13.3
second-order scale t^2/gap = 13.3 meV
CUBIC LATTICE, best angle between neighbours (deg)
x      K(meV)  infinite gap  gap   gap+U
0.02     21.4      107.0       180    180
0.05     48.5        0.0       180    115
0.10     85.2        0.0       101      0
0.20    137.6        0.0         0      0
0.30    172.5        0.0         0      0
needed for full alignment: 12A = 36.0 meV
least x for full alignment, infinite gap = 0.035
same as excess oxygen per formula unit = 0.018
x=0.02 split into 0.01 and 0.03 gains 1.17 meV per ion
NEGLECTED EFFECTS
two carriers, antiparallel, U=0: -26.5 meV per pair
two carriers, antiparallel, with U: -11.4 meV per pair
quantum hopping factors, S=3/2: 0.25 0.50 0.75 1.00
site-energy difference D = 0.50 eV
pair gain, free carrier = 200.0 meV
pair gain, trapped carrier = 70.2 meV
K with two e_g orbitals, x=0.30 = 272.6 meV per ion
temperature = 300 K, kT = 25.9 meV
carrier free energy, parallel = -173.3 meV per ion
carrier free energy, antiparallel = -15.8 meV per ion
512-ion cluster: K parallel = 170.8 meV per ion
512-ion cluster: K random = 123.4 meV per ion
ratio random/parallel = 0.722
mean cos(theta/2), random spins = 0.6667
core-spin entropy term kT ln4 = 35.8 meV per ion
```
